\section*{Thomas-Fermi profile of a delta-doped gallium oxide layer and its quantum limits}

\section{A good depth from a poor density}

Take a plane of $10^{13}\,\mathrm{cm^{-2}}$ ionised donors in $\beta$-Ga$_2$O$_3$, neutralised by its own electrons. In a self-consistent Hartree calculation the electrons occupy three subbands, and the lowest holds 84\,\% of them. Thomas-Fermi theory contains no subbands. It nevertheless gives a well depth only about 2.5\,\% below the Hartree value, while its electron density at the donor plane is about 41\,\% above the Hartree one. The failure of the theory thus depends on the quantity asked for.

The donors form a smooth sheet of density $N$ at $z=0$ in an unbounded, otherwise undoped crystal at zero temperature. The conduction band is single, isotropic and parabolic, with mass $m$, spin degeneracy two and permittivity $\varepsilon$. Electrons interact through their mean electrostatic field; exchange and correlation are omitted. The band edge $U(z)$ is measured from its value far away, so $U(\infty)=0$. The units are
\begin{equation}
a=\frac{4\pi\varepsilon\hbar^2}{me^2},\qquad
H=\frac{\hbar^2}{ma^2},\qquad \nu=Na^2 .
\end{equation}
Below, lengths are in $a$, energies in $H$ and volume densities in $a^{-3}$, unless units are written. Then $e^2/\varepsilon=4\pi$.

Since $U=-e\phi$, Poisson's equation reads
\begin{equation}
U''=4\pi\left[\nu\,\delta(z)-n(z)\right].
\label{poisson}
\end{equation}
The sheet makes $U'$ jump by $4\pi\nu$. For a symmetric layer, $U'(0^+)=2\pi\nu$: electrons are pulled towards the plane. Let $w=-U\ge 0$.

\section{First derivation: local filling and Poisson's equation}

Where the potential varies slowly, electrons fill a local Fermi sphere up to a common Fermi level $\mu$:
\begin{equation}
\frac{k_F^2}{2}=\mu+w,\qquad n=\frac{k_F^3}{3\pi^2}.
\end{equation}
Neutrality fixes $\mu$. If $\mu>0$, a finite density would remain at infinity. If $\mu<0$, the density would end where $U=\mu$. Beyond that edge a neutral layer has no field, so $U$ would stay at $\mu$ and could not reach zero. Hence $\mu=0$, and for $z>0$
\begin{equation}
w''=4\pi\frac{(2w)^{3/2}}{3\pi^2}=Kw^{3/2},\qquad K=\frac{8\sqrt2}{3\pi}.
\end{equation}
Multiplying by $w'$ and integrating gives
\begin{equation}
\frac{w'^2}{2}=\frac{2K}{5}w^{5/2}.
\end{equation}
The integration constant is zero because $w$ and $w'$ vanish at infinity. The well becomes shallower outwards, so the negative root applies, $w'=-\sqrt{4K/5}\,w^{5/4}$. Therefore
\begin{equation}
\frac{d}{dz}w^{-1/4}=-\frac14w^{-5/4}w'=\sqrt{\frac{K}{20}} ,
\end{equation}
and, with $w_0=w(0)$,
\begin{equation}
w=\frac{w_0}{(1+z/\ell)^4},\qquad
\ell=\sqrt{\frac{20}{K}}\,w_0^{-1/4}.
\label{wprofile}
\end{equation}
The second relation gives $w_0\ell^4=400/K^2=225\pi^2/8$. The slope at the sheet gives $4w_0/\ell=2\pi\nu$, or $w_0=\pi\nu\ell/2$. Eliminating $w_0$,
\begin{equation}
\frac{\pi\nu}{2}\ell^5=\frac{225\pi^2}{8}
\quad\Longrightarrow\quad
\ell=\left(\frac{225\pi}{4\nu}\right)^{1/5}.
\label{ell}
\end{equation}
The density follows from $n=w''/4\pi$. At the plane, $w''=20w_0/\ell^2=10\pi\nu/\ell$. Restoring units and using symmetry,
\begin{align}
U(z)&=-\frac{W_0}{(1+|z|/\ell)^4}, & W_0&=\frac{\pi\nu\ell}{2a}H,\label{U}\\
n(z)&=\frac{n_0}{(1+|z|/\ell)^6}, & n_0&=\frac{5N}{2\ell},\label{n}
\end{align}
where $\ell$ is now $a$ times the expression in \eqref{ell}. The density integrates to $2n_0\ell/5=N$, as neutrality demands.

The product $w_0\ell^4$ does not contain $\nu$. Far outside, $w\to225\pi^2/(8z^4)$ whatever the doping: a denser sheet has a deeper, narrower core but the same leading tail.

\section{Second derivation: least energy at each value of the field}

The same profile follows without a Fermi level or a second-order equation. Let $F=U'$ on the side $z>0$. Since $F'=-4\pi n\le0$, the force falls steadily from $F_0$ at the plane to zero at infinity; a nonzero limit would cost infinite field energy. Thus $F$ can replace $z$ as the coordinate.

A uniform electron gas has kinetic energy density $cn^{5/3}$, with $c=\tfrac{3}{10}(3\pi^2)^{2/3}$. The field energy density is $F^2/8\pi$. With $dz=-dF/(4\pi n)$, the energy per area of one side is
\begin{equation}
E_{\rm side}=\int_0^{F_0}\frac{dF}{4\pi}
\left[c\,n^{2/3}+\frac{F^2}{8\pi n}\right].
\label{energy}
\end{equation}
An interval with $n=0$ and $F\ne0$ would add field energy without screening anything, so removing it lowers the energy. No derivative of $n$ occurs in \eqref{energy}, so the bracket can be minimised separately at each $F$. It diverges for $n\to0$ and $n\to\infty$, and has one stationary point:
\begin{equation}
\frac{2c}{3}n^{-1/3}-\frac{F^2}{8\pi n^2}=0
\quad\Longrightarrow\quad
\frac{2c}{3}n^{5/3}=\frac{F^2}{8\pi}.
\label{pressure}
\end{equation}
This is the global minimum. On the left stands the pressure of the electron gas, on the right the electrostatic stress that holds it against the plane.

Solving for the density,
\begin{equation}
n=BF^{6/5},\qquad
B^5=\left(\frac{5}{8\pi}\right)^3\frac{1}{(3\pi^2)^2}
=\frac{125}{4608\,\pi^7}.
\end{equation}
Gauss's law then gives $F'=-4\pi BF^{6/5}$. Hence $(F^{-1/5})'=4\pi B/5$, and
\begin{equation}
F=\frac{F_0}{(1+z/\ell)^5},\qquad
\ell=\frac{5}{4\pi BF_0^{1/5}}.
\end{equation}

The split of the charge between the two sides also follows. At the minimum, \eqref{pressure} makes the second term in the bracket two thirds of the first. The bracket is therefore $\tfrac53cn^{2/3}\propto F^{4/5}$, and $E_{\rm side}\propto F_0^{9/5}$. The two values of $F_0$ must add up to $4\pi\nu$. Since the energy is a convex function of $F_0$, equal values cost least, so $F_0=2\pi\nu$. Then
\begin{equation}
\ell^5=\frac{3125}{1024\pi^5B^5\,(2\pi\nu)}
=\frac{3125\cdot4608\,\pi^7}{125\cdot2048\,\pi^6\nu}
=\frac{225\pi}{4\nu},
\end{equation}
in agreement with \eqref{ell}. Integrating the force from infinity gives $w_0=F_0\ell/4=\pi\nu\ell/2$, and $n_0=-F'(0^+)/4\pi=5\nu/(2\ell)$.

The Fermi level is now a result. From \eqref{pressure}, the local Fermi energy at the plane is
\begin{equation}
\frac12(3\pi^2n_0)^{2/3}=\frac{5F_0^2}{16\pi n_0}=\frac{\pi\nu\ell}{2}=w_0 .
\end{equation}
Both this energy and $w$ fall as $(1+z/\ell)^{-4}$, so $\mu=0$ at every $z$.

\section{Numbers for the example}

Round model parameters representative of $\beta$-Ga$_2$O$_3$ are $m=0.28$ electron masses and relative permittivity 10. They give $a=1.890$~nm and $H=76.19$~meV. The real static permittivity depends on direction, from about 10 to 12.4; since $W_0\propto\varepsilon^{-2/5}$ at fixed $N$, the value 12.4 would lower the depth found below from 148 to 136~meV. For $N=10^{13}\,\mathrm{cm^{-2}}$,
\begin{align}
\nu&=10^{13}\,(1.890\times10^{-7})^2=0.357,\\
\ell&=(225\pi/1.429)^{1/5}a=3.458\,a=6.54\ \mathrm{nm},\\
W_0&=\tfrac12\pi(0.357)(3.458)H=1.94\,H=148\ \mathrm{meV},\\
n_0&=\frac{2.5\times10^{13}}{6.54\times10^{-7}}\ \mathrm{cm^{-3}}
=3.8\times10^{19}\ \mathrm{cm^{-3}}.
\end{align}
Direct integration of Poisson's equation in physical units, with the depth found by shooting, reproduces $W_0$ within the test tolerance of one part in $10^4$.

\section{What each derivation assumes}

The first derivation assumes a common Fermi level and obtains its value from the conditions at infinity. It carries over readily to another band shape, which changes only the relation between $n$ and $\mu-U$. The second assumes that the state minimises an energy. It yields the common Fermi level, the symmetry and the global minimum, but it needs a planar geometry in which the force falls monotonically.

Both give each point the energy or density of a uniform gas. Their agreement therefore cannot reveal the effect of quantised motion across the layer. That shared assumption has to be examined separately.

\subsection{The local wavelength}

An electron at the Fermi level with all its motion along $z$ has $k=\sqrt{2w}$. With $x=|z|+\ell$,
\begin{equation}
k=\frac{\kappa}{x^2},\qquad
\kappa=\ell^2\sqrt{2w_0}=\sqrt{\pi\nu\ell^5}=\frac{15\pi}{2}.
\end{equation}
A semiclassical treatment requires the reduced wavelength $1/k$ to change little over its own length. The relevant ratio is
\begin{equation}
\left|\frac{d}{dz}\frac1k\right|=\frac{2x}{\kappa},
\end{equation}
which reaches one at $|z|+\ell=15\pi a/4=22.3$~nm whatever the doping, provided that $\ell$ is shorter than this, which requires $N>2.2\times10^{10}\,\mathrm{cm^{-2}}$. In more dilute layers the ratio exceeds one everywhere. In the example the limit lies at $|z|=15.7$~nm, and a fraction $(\ell/x)^5=0.2\,\%$ of the Thomas-Fermi electrons lies beyond it.

This distance marks the end of the justification, not a sudden error. The Hartree density there happens to agree with Thomas-Fermi within 1\,\%, but at 47~nm it is only 8\,\% of the Thomas-Fermi value. Where $U$ has become negligible, a bound subband of energy $E$ has a density falling as $\exp(-2\sqrt{2|E|}\,|z|)$, which eventually drops below any power law.

The criterion also says nothing about the kink at the plane. The Thomas-Fermi density has slope $-6n_0/\ell$ at $0^+$ and the opposite slope at $0^-$. In the finite potential \eqref{U}, even wavefunctions have $\psi'(0)=0$ and odd ones $\psi(0)=0$. Each $|\psi|^2$ therefore has zero slope at the plane, and quantum mechanics rounds the cusp.

The depth is less sensitive to this rounding. Integrating \eqref{poisson} twice from infinity, for any symmetric neutral profile,
\begin{equation}
w(0)=4\pi\int_0^\infty z\,n(z)\,dz=2\pi\nu\,\langle|z|\rangle .
\end{equation}
The factor $z$ suppresses the region of the cusp, and only the mean distance matters. In Thomas-Fermi theory $\langle|z|\rangle=\ell/4=1.63$~nm; the Hartree depth corresponds to 1.68~nm. The opening numbers thus contrast the density at a single point with a mean over the whole layer.

\subsection{How many subbands the well can bind}

At zero energy, Schr\"odinger's equation in the Thomas-Fermi well is
\begin{equation}
\psi''+\frac{\kappa^2}{x^4}\psi=0 .
\end{equation}
For $\psi=x\sin(\kappa/x+\theta)$ one finds $\psi'=\sin(\kappa/x+\theta)-(\kappa/x)\cos(\kappa/x+\theta)$. In the next derivative the two cosine terms cancel, leaving $\psi''=-(\kappa^2/x^3)\sin(\kappa/x+\theta)$, so this is a solution for any $\theta$. The number of bound states of each parity equals the number of nodes at $z>0$ of the zero-energy solution with that parity.

Let $q=\kappa/\ell$. The odd solution $x\sin(q-\kappa/x)$ has a phase rising from 0 to $q$, hence $\lfloor q/\pi\rfloor$ nodes. The even solution needs $\psi'=0$ at $x=\ell$, or $\tan(q+\theta)=q$. Its phase falls from $\arctan q$ to $\arctan q-q$, passing zero and possibly further multiples of $\pi$. Away from the thresholds themselves, the total is
\begin{equation}
N_b=1+\left\lfloor\frac q\pi\right\rfloor
+\left\lfloor\frac{q-\arctan q}{\pi}\right\rfloor .
\end{equation}
Diagonalization of four wells, binding one to four subbands, confirms the count. The second subband appears at $q=\pi$, where $\ell=15a/2$ and $N=2.1\times10^{11}\,\mathrm{cm^{-2}}$. Since $q\propto\nu^{1/5}$, ten times the doping raises $q$ by a factor of only 1.6. The many-subband limit is approached slowly.

\subsection{The single-subband regime}

The Thomas-Fermi well is not the self-consistent quantum well. In Hartree theory, subband $i$ holds $N_i=(E_F-E_i)/\pi$ electrons per area if $E_i<E_F$. Suppose that one subband is occupied, and set $z=\nu^{-1/3}s$, $U=\nu^{2/3}v$, $E_0=\nu^{2/3}\epsilon$ and $\psi=\nu^{1/6}\chi$. Then
\begin{equation}
-\tfrac12\chi''+v\chi=\epsilon\chi,\qquad
v''=-4\pi\chi^2\ (s>0),\qquad v'(0^+)=2\pi ,
\end{equation}
from which $\nu$ has disappeared. Both $E_0$ and the depth therefore scale as $\nu^{2/3}$, whereas the Thomas-Fermi depth scales as $\nu^{4/5}$. Numerically, $E_0=-0.928\,\nu^{2/3}$ and the depth is $2.89\,\nu^{2/3}$.

No second bound level is found in this well, so the next states available start at the continuum edge, $E=0$. The Fermi level $E_F=\pi\nu-0.928\,\nu^{2/3}$ reaches it at
\begin{equation}
\nu_c=\left(\frac{0.928}{\pi}\right)^3=0.026,\qquad
N_c=7.2\times10^{11}\ \mathrm{cm^{-2}} .
\end{equation}
Full calculations at $0.8\,\nu_c$ and $1.4\,\nu_c$ give one and two occupied subbands, as predicted.

Below $N_c$ the ratio of the Thomas-Fermi depth to the Hartree depth is
\begin{equation}
\frac{\tfrac{\pi}{2}(225\pi/4)^{1/5}\nu^{4/5}}{2.89\,\nu^{2/3}}
=1.53\,\nu^{2/15}.
\end{equation}
It tends to zero with the doping, so the theory fails as a whole in the dilute limit, but gradually. At $\nu_c$ the depth is still only about 6\,\% too small. The deficit reaches 10\,\% near $5\times10^{11}\,\mathrm{cm^{-2}}$ and 28\,\% at $10^{11}\,\mathrm{cm^{-2}}$.

\section{When the solution may be used}

Relative to Hartree theory, the Thomas-Fermi depth is about 6, 2.5 and 0.9\,\% too small at $10^{12}$, $10^{13}$ and $10^{14}\,\mathrm{cm^{-2}}$. The central density is too large by 73, 41 and 24\,\%. In this model the depth is thus usable well into the few-subband regime, while the central density remains poor even with six occupied subbands. Subband energies and populations lie outside Thomas-Fermi theory at any density.

Three further limits are independent of subband counting.
\begin{itemize}
\item \textbf{Temperature.} At 300~K, $kT=25.9$~meV equals the local Fermi energy $W$ already at $|z|=3.6$~nm in the example. About $(6.54/10.1)^5=11\,\%$ of the Thomas-Fermi electrons lie farther out, where the zero-temperature profile does not apply. The depth is affected too. In an unbounded undoped crystal the dilute tail obeys Boltzmann statistics, and Poisson's equation then makes $U$ grow as $2kT\ln|z|$, without a finite limit. Strictly, $W_0$ is therefore a zero-temperature quantity.
\item \textbf{Discrete donors.} The typical donor spacing $N^{-1/2}$ is 3.2~nm in the example, larger than the mean electron distance from the plane. The potential is then not uniform along the plane, and it diverges at each point-like donor. Since the density is not linear in the potential, the smooth-sheet solution is only an approximation to the lateral average. At $N_c$ the spacing is 11.8~nm, or $6.2a$, and electrons may bind to individual donors. The threshold $N_c$ belongs to the smooth-sheet model, not necessarily to a real dilute layer.
\item \textbf{Omitted physics.} Hartree theory isolates the effect of quantization. Exchange, correlation, spreading of the donors and nonparabolicity can shift both sets of results. In the example, the exchange potential of a uniform gas at the Hartree central density, $-(3n/\pi)^{1/3}H$ with $n$ in $a^{-3}$, is about $-43$~meV, some ten times the difference between the two depths. The percentages above therefore measure the error from neglecting quantization within Hartree theory, not the accuracy for a real layer. A nonparabolic band $E(1+\alpha E)=\hbar^2k^2/2m$ with $\alpha\approx0.2\ \mathrm{eV^{-1}}$ lowers the Thomas-Fermi depth by about 1\,\% in the example. It lowers it by about 7\,\% at $10^{14}\,\mathrm{cm^{-2}}$, where the well is about 0.9~eV deep. There the field at the sheet, $eN/2\varepsilon=9$~MV/cm, is comparable with the projected breakdown field of the material, so that density serves only as a model limit.
\end{itemize}

\section*{Table of computed values}
\begin{verbatim}
mass 0.28 m_e, relative permittivity 10.0
effective Bohr radius a = 1.8899 nm
effective Hartree H = 76.19 meV
example N = 1.0e+13 cm^-2, nu = 0.3572
TF length ell = 6.536 nm = 3.4584 a
TF depth W0 = 147.84 meV = 1.9404 H
depth by shooting = 147.84 meV
TF central density n0 = 3.825e+19 cm^-3
local limit |z|+ell = 11.781 a = 22.27 nm
local limit |z| = 15.73 nm (example)
TF electron share beyond it = 0.218 %
kT at 300 K = 25.85 meV; W = kT at |z| = 3.57 nm
TF well binds one subband up to nu = 0.00745
  that is N = 2.08e+11 cm^-2
Hartree one-subband: E0 = -0.9289 nu^(2/3) H
  depth = 2.8930 nu^(2/3) H
  next edge used = 0.0000 nu^(2/3) H (0: continuum)
second subband fills at nu_c = 0.0259
  that is N_c = 7.24e+11 cm^-2
donor spacing N^(-1/2) at N_c = 11.8 nm
donor spacing in example = 3.16 nm
occupied at 0.8 nu_c: 1, at 1.4 nu_c: 2
N = 1e+11 cm^-2: q = 2.712, TF well binds 1, Hartree occupies 1
  depth TF 3.71, Hartree 5.15 meV, TF error -27.9 %
  n(0) TF 1.523e+17, Hartree 6.468e+16 cm^-3, TF error +135.4 %
N = 1e+12 cm^-2: q = 4.299, TF well binds 2, Hartree occupies 2
  depth TF 23.43, Hartree 24.79 meV, TF error -5.5 %
  n(0) TF 2.413e+18, Hartree 1.391e+18 cm^-3, TF error +73.5 %
N = 1e+13 cm^-2: q = 6.813, TF well binds 4, Hartree occupies 3
  depth TF 147.84, Hartree 151.73 meV, TF error -2.6 %
  n(0) TF 3.825e+19, Hartree 2.722e+19 cm^-3, TF error +40.5 %
N = 1e+14 cm^-2: q = 10.798, TF well binds 6, Hartree occupies 6
  depth TF 932.81, Hartree 941.06 meV, TF error -0.9 %
  n(0) TF 6.062e+20, Hartree 4.889e+20 cm^-3, TF error +24.0 %
example, Hartree in 60 a box (energies from far band edge):
  Fermi level = -0.576 meV
  subband 0: E = -72.20 meV, share 83.77 %
  subband 1: E = -12.94 meV, share 14.46 %
  subband 2: E = -2.09 meV, share 1.77 %
  depth change from 40 a to 60 a box = -0.052 %
  n Hartree/TF at |z| = ell (6.5 nm): 1.028
  n Hartree/TF at |z| = local limit (15.7 nm): 1.004
  n Hartree/TF at |z| = 25 a (47.2 nm): 0.077
\end{verbatim}
